# Symmetry Rules for the Antisymmetric Exchange Vector of a Spin Pair: a numerical check

```python
"""
Result under test: if an operation with orthogonal matrix R preserves a spin
pair and its environment, the antisymmetric exchange vector D in
D.(S_A x S_B) obeys  D = sigma det(R) R D,
sigma = +1 when the sites stay fixed and -1 when they are exchanged.
Consequences: the symmetry rules for inversion, mirrors and rotation axes.

Sites A and B lie on the z axis at -d/2 and +d/2; the midpoint is the origin.
Two independent roads are used:
  (1) invariance of explicit spin operators, for spin 1/2 and spin 1;
  (2) exact diagonalization of two electrons on two s sites plus p ligands
      with spin-orbit coupling, followed by extraction of the spin coupling.
Energies are in hartree and lengths in bohr unless a printed label differs.
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
EPS = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[a, b, c] = 1.0
    EPS[a, c, b] = -1.0


def spin_matrices(s):
    m = np.arange(s, -s - 1, -1)
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j,
                     np.diag(m)], dtype=complex)


def pair_products(s):
    spin = spin_matrices(s)
    return np.array([[np.kron(spin[i], spin[j]) for j in range(3)]
                     for i in range(3)])


def rot_z(degrees):
    return Rotation.from_euler("z", degrees, degrees=True).as_matrix()


MIRROR_XY = np.diag([1.0, 1.0, -1.0])
MIRROR_XZ = np.diag([1.0, -1.0, 1.0])
C2_X = np.diag([1.0, -1.0, -1.0])
INVERSION = -np.eye(3)
S4_Z = rot_z(90) @ MIRROR_XY


def invariant_projector(R, s, symmetric=False):
    """Projector on coupling coefficients whose operators are invariant."""
    spin = spin_matrices(s)
    products = pair_products(s)
    if symmetric:
        operators = [products[i, j] + products[j, i]
                     for i in range(3) for j in range(i, 3)]
    else:
        operators = np.einsum("kab,abij->kij", EPS, products)
    rotvec = Rotation.from_matrix(np.linalg.det(R) * R).as_rotvec()
    u = expm(-1j * np.einsum("k,kij->ij", rotvec, spin))
    W = np.kron(u, u)
    n = len(u)
    if R[2, 2] < 0:
        swap = np.eye(n * n).reshape(n, n, n, n)
        swap = swap.transpose(1, 0, 2, 3).reshape(n * n, n * n)
        W = swap @ W
    changes = np.array([(W @ op @ W.conj().T - op).ravel()
                        for op in operators]).T
    changes = np.vstack([changes.real, changes.imag])
    _, singular, vh = np.linalg.svd(changes, full_matrices=False)
    null = vh[singular < 1e-9]
    return null.T @ null


# Rules as masks: 1 marks an allowed Cartesian component of D.
single_operations = [
    ("inversion", INVERSION, (0, 0, 0)),
    ("mirror perpendicular to AB", MIRROR_XY, (1, 1, 0)),
    ("mirror xz containing AB", MIRROR_XZ, (0, 1, 0)),
    ("twofold axis x", C2_X, (0, 1, 1)),
    ("twofold axis AB", rot_z(180), (0, 0, 1)),
    ("threefold axis AB", rot_z(120), (0, 0, 1)),
    ("fourfold axis AB", rot_z(90), (0, 0, 1)),
    ("improper threefold AB", rot_z(120) @ MIRROR_XY, (0, 0, 0)),
    ("improper fourfold AB", S4_Z, (0, 0, 0)),
    ("improper sixfold AB", rot_z(60) @ MIRROR_XY, (0, 0, 0)),
]
for name, R, mask in single_operations:
    for s in (0.5, 1.0):
        assert np.allclose(invariant_projector(R, s), np.diag(mask),
                           atol=1e-9), name
sym_count = int(round(np.trace(invariant_projector(INVERSION, 0.5, True))))
anti_count = int(round(np.trace(invariant_projector(INVERSION, 0.5))))
assert (anti_count, sym_count) == (0, 6)

# Microscopic model parameters.
DISTANCE = 6.0
REPULSION = 0.5
LIGAND_ENERGY = 0.5
HOPPING = 0.08
RANGE = 3.0
SPIN_ORBIT = 0.1
SITES = np.array([[0, 0, -DISTANCE / 2], [0, 0, DISTANCE / 2]])
SEEDS = np.array([[3.0, 1.0, 1.0], [0.0, 3.0, -2.0]])


def radial_hopping(r):
    return HOPPING * np.exp(-r**2 / (2 * RANGE**2))


def exchange(ligands, spin_orbit=SPIN_ORBIT):
    """Return D, the full coupling tensor and the smallest model weight."""
    count = len(ligands)
    orbital_h = np.zeros((2 + 3 * count, 2 + 3 * count))
    orbital_h[0, 1] = orbital_h[1, 0] = -radial_hopping(DISTANCE)
    for i, position in enumerate(ligands):
        block = slice(2 + 3 * i, 5 + 3 * i)
        orbital_h[block, block] = LIGAND_ENERGY * np.eye(3)
        for site in range(2):
            bond = position - SITES[site]
            r = np.linalg.norm(bond)
            orbital_h[site, block] = radial_hopping(r) * bond / r
            orbital_h[block, site] = orbital_h[site, block]
        for j in range(i):
            other = slice(2 + 3 * j, 5 + 3 * j)
            bond = position - ligands[j]
            r = np.linalg.norm(bond)
            along = np.outer(bond, bond) / r**2
            # Sigma coupling is +t(r), pi coupling is -t(r)/2.
            coupling = radial_hopping(r) * (1.5 * along - 0.5 * np.eye(3))
            orbital_h[block, other] = coupling
            orbital_h[other, block] = coupling.T
    h = np.kron(orbital_h, np.eye(2)).astype(complex)
    spin = spin_matrices(0.5)
    spin_orbit_block = sum(np.kron(-1j * EPS[k], spin[k]) for k in range(3))
    for i in range(count):
        block = slice(4 + 6 * i, 10 + 6 * i)
        h[block, block] += spin_orbit * spin_orbit_block

    first, second = np.triu_indices(len(h), 1)
    p, q = first[:, None], second[:, None]
    r, t = first[None, :], second[None, :]
    H = (h[p, r] * (q == t) + h[q, t] * (p == r)
         - h[p, t] * (q == r) - h[q, r] * (p == t))
    lookup = {pair: i for i, pair in enumerate(zip(first, second))}
    for pair in [(0, 1), (2, 3)]:
        H[lookup[pair], lookup[pair]] += REPULSION
    energies, vectors = eigh(H, subset_by_index=[0, 3])
    model = [lookup[pair] for pair in [(0, 2), (0, 3), (1, 2), (1, 3)]]
    left, singular, right = np.linalg.svd(vectors[model])
    nearest_unitary = left @ right
    effective = (nearest_unitary * energies) @ nearest_unitary.conj().T
    products = pair_products(0.5)
    J = 4 * np.einsum("ij,abji->ab", effective, products).real
    rebuilt = (np.trace(effective) / 4 * np.eye(4)
               + np.einsum("ab,abij->ij", J, products))
    # Time reversal excludes terms linear in a single spin.
    assert np.max(abs(effective - rebuilt)) < 1e-12
    weight = min(singular)**2
    assert weight > 0.5
    return 0.5 * np.einsum("kab,ab->k", EPS, J), J, weight


def orbit(generators, seeds):
    points = [seed.copy() for seed in seeds]
    index = 0
    while index < len(points):
        for R in generators:
            image = R @ points[index]
            if min(np.linalg.norm(image - x) for x in points) > 1e-8:
                points.append(image)
        index += 1
    return np.array(points)


def micro(vector):
    values = np.round(1e6 * np.asarray(vector), 4) + 0.0
    return "(" + ", ".join(f"{x:.4f}" for x in values) + ")"


print(f"site distance d = {DISTANCE:.1f} bohr")
print(f"site repulsion U = {REPULSION:.2f} hartree")
print(f"ligand level = {LIGAND_ENERGY:.2f} hartree")
print(f"hopping prefactor = {HOPPING:.2f} hartree")
print(f"hopping Gaussian range = {RANGE:.1f} bohr")
print(f"ligand spin-orbit constant = {SPIN_ORBIT:.2f} hartree")
for i, seed in enumerate(SEEDS, 1):
    print(f"seed ligand {i} (x, y, z) = {tuple(map(float, seed))} bohr")
print(f"inversion: allowed antisymmetric components = {anti_count}")
print(f"inversion: allowed symmetric components = {sym_count}")

# Transform an asymmetric environment, then recompute D from its definition.
D0, J0, weight0 = exchange(SEEDS)
assert np.min(abs(D0)) > 1e-9
D_no_soc = exchange(SEEDS, 0.0)[0]
assert np.max(abs(D_no_soc)) < 1e-12
print(f"no symmetry: D (x, y, z) = {micro(D0)} microhartree")
print(f"no symmetry: isotropic J = {1e6*np.trace(J0)/3:.3f} microhartree")
print(f"no symmetry: smallest model-space weight = {weight0:.4f}")
print(f"no spin-orbit: |D| below 1e-12 hartree = "
      f"{bool(np.linalg.norm(D_no_soc) < 1e-12)}")
largest_law_error = 0.0
print("D recomputed after moving the asymmetric environment, microhartree:")
for name, R, _ in single_operations:
    moved = exchange(SEEDS @ R.T)[0]
    exchange_sign = -1 if R[2, 2] < 0 else 1
    predicted = exchange_sign * np.linalg.det(R) * R @ D0
    error = np.max(abs(moved - predicted))
    largest_law_error = max(largest_law_error, error)
    assert error < 1e-12, name
    print(f"  {name}: {micro(moved)}")
print(f"largest transformation-law error = {largest_law_error:.1e} hartree")

# Environments that possess the symmetries.
environments = [
    ("inversion", [INVERSION], (0, 0, 0)),
    ("mirror perpendicular to AB", [MIRROR_XY], (1, 1, 0)),
    ("mirror xz containing AB", [MIRROR_XZ], (0, 1, 0)),
    ("twofold axis x", [C2_X], (0, 1, 1)),
    ("twofold axis AB", [rot_z(180)], (0, 0, 1)),
    ("threefold axis AB", [rot_z(120)], (0, 0, 1)),
    ("improper fourfold AB", [S4_Z], (0, 0, 0)),
    ("both mirrors", [MIRROR_XY, MIRROR_XZ], (0, 1, 0)),
]
largest_forbidden = 0.0
print("D in symmetric environments (x, y, z), microhartree:")
for name, generators, mask in environments:
    ligands = orbit(generators, SEEDS)
    D, J, weight = exchange(ligands)
    allowed = np.array(mask, dtype=bool)
    forbidden = np.max(abs(D[~allowed]))
    largest_forbidden = max(largest_forbidden, forbidden)
    assert forbidden < 1e-12, name
    assert np.all(abs(D[allowed]) > 1e-9), name
    print(f"  {name}, {len(ligands)} ligands: {micro(D)}")
    if name == "improper fourfold AB":
        has_inversion = all(
            min(np.linalg.norm(-x - y) for y in ligands) < 1e-8
            for x in ligands)
        assert not has_inversion
    if name == "mirror xz containing AB":
        main_D, main_J = D[1], np.trace(J) / 3
print(f"largest forbidden component = {largest_forbidden:.1e} hartree")
print(f"improper fourfold case has inversion centre = {has_inversion}")
print(f"containing mirror: isotropic J = {1e6*main_J:.3f} microhartree")
print(f"containing mirror: D_y = {1e6*main_D:.4f} microhartree")
print(f"containing mirror: D_y = {1e3*HARTREE_EV*main_D:.5f} meV")
print(f"containing mirror: |D|/|J| = {abs(main_D/main_J):.5f}")
print("all assertions hold")
```

Output:

```
site distance d = 6.0 bohr
site repulsion U = 0.50 hartree
ligand level = 0.50 hartree
hopping prefactor = 0.08 hartree
hopping Gaussian range = 3.0 bohr
ligand spin-orbit constant = 0.10 hartree
seed ligand 1 (x, y, z) = (3.0, 1.0, 1.0) bohr
seed ligand 2 (x, y, z) = (0.0, 3.0, -2.0) bohr
inversion: allowed antisymmetric components = 0
inversion: allowed symmetric components = 6
no symmetry: D (x, y, z) = (-67.9529, 58.0254, -4.5168) microhartree
no symmetry: isotropic J = 1048.904 microhartree
no symmetry: smallest model-space weight = 0.9808
no spin-orbit: |D| below 1e-12 hartree = True
D recomputed after moving the asymmetric environment, microhartree:
  inversion: (67.9529, -58.0254, 4.5168)
  mirror perpendicular to AB: (-67.9529, 58.0254, 4.5168)
  mirror xz containing AB: (67.9529, 58.0254, 4.5168)
  twofold axis x: (67.9529, 58.0254, -4.5168)
  twofold axis AB: (67.9529, -58.0254, -4.5168)
  threefold axis AB: (-16.2750, -87.8617, -4.5168)
  fourfold axis AB: (-58.0254, -67.9529, -4.5168)
  improper threefold AB: (-16.2750, -87.8617, 4.5168)
  improper fourfold AB: (-58.0254, -67.9529, 4.5168)
  improper sixfold AB: (-84.2280, -29.8362, 4.5168)
largest transformation-law error = 1.1e-16 hartree
D in symmetric environments (x, y, z), microhartree:
  inversion, 4 ligands: (0.0000, 0.0000, 0.0000)
  mirror perpendicular to AB, 4 ligands: (-155.2045, 128.1596, 0.0000)
  mirror xz containing AB, 4 ligands: (0.0000, 144.2162, 0.0000)
  twofold axis x, 4 ligands: (0.0000, 134.7393, 2.5676)
  twofold axis AB, 4 ligands: (0.0000, 0.0000, -7.2927)
  threefold axis AB, 6 ligands: (0.0000, 0.0000, 14.1285)
  improper fourfold AB, 8 ligands: (0.0000, 0.0000, 0.0000)
  both mirrors, 8 ligands: (0.0000, 414.7927, 0.0000)
largest forbidden component = 1.1e-16 hartree
improper fourfold case has inversion centre = False
containing mirror: isotropic J = 1194.670 microhartree
containing mirror: D_y = 144.2162 microhartree
containing mirror: D_y = 3.92432 meV
containing mirror: |D|/|J| = 0.12072
all assertions hold
```
